Average electrostatic potential of superposed neutral spherical atoms at interfaces, part 1

(Sections cited here and not found follow in the second part.)

## First half: one atom and the ideal crystal

In a high-k gate stack a metal electrode meets an oxide, and the bands of the two solids can be compared only after both have been placed on a common energy scale. One way to define such a scale is to build each solid from neutral atoms whose potentials vanish in vacuum. This problem finds the mean electrostatic potential of that construction, and asks which properties of the solids and of their interface can influence it.

Hartree atomic units are used. A positive unit charge produces the potential 1/r, and an electron in a potential φ has the electrostatic energy −φ. The electron density n(r) is a positive number density, so an atom with nuclear charge Z at the origin has the charge density Zδ(**r**) − n(r).

Three assumptions hold until they are lifted explicitly. Each atom is neutral, so that its density integrates to Z. Each density is spherical about its nucleus. The densities are superposed unchanged, so no charge moves when the atoms are brought together. The quantity

Q = ∫ r² n(r) d³r = ∫₀^∞ 4πr⁴ n(r) dr

is the second moment of the electron density and is taken to be finite. The nucleus sits at r = 0 and contributes nothing to a second moment, so that of the total charge is −Q.

### (a) The potential of one atom

**Question.** Express the potential φ(r) of one atom through the electrons that lie outside the radius r. What is its sign, and how fast does it decay?

**Solution.** By Gauss's law the radial field at radius r is the enclosed charge divided by r². The enclosed charge is Z minus the number of electrons inside r. Neutrality makes this equal to the number of electrons outside r:

E(r) = (1/r²) ∫_r^∞ 4πs² n(s) ds.

The potential vanishes at infinity and E = −dφ/dr, so φ(r) is the integral of E from r to infinity:

φ(r) = ∫_r^∞ (dt/t²) ∫_t^∞ 4πs² n(s) ds.

The integrand is nonnegative, so the order of integration may be exchanged. The region is r < t < s. For fixed s, the variable t runs from r to s, and

∫_r^s dt/t² = 1/r − 1/s.

Therefore

φ(r) = ∫_r^∞ 4πs² n(s) (1/r − 1/s) ds.  (1)

Since s ≥ r in the integral, φ(r) ≥ 0. Inside the electron cloud the nucleus is incompletely screened, and a positive potential remains. Electrons closer in than r do not appear in (1), because they and an equal part of the nuclear charge cancel at that radius.

For the decay, drop the term −1/s and then use 1 ≤ s²/r²:

φ(r) ≤ (1/r) ∫_r^∞ 4πs² n(s) ds ≤ (1/r³) ∫_r^∞ 4πs⁴ n(s) ds.

The last integral is the part of Q that lies outside r, and it tends to zero because Q is finite. The potential thus falls off faster than 1/r³. An exponentially decaying density gives an exponentially decaying potential, up to powers of r.

### (b) The integral over all space

**Question.** Find I = ∫ φ(r) d³r. Which property of the density determines it?

**Solution.** Insert (1) and use the volume element 4πr² dr:

I = ∫₀^∞ 4πr² dr ∫_r^∞ 4πs² n(s) (1/r − 1/s) ds.

The integrand is again nonnegative. Exchanging the order leaves r running from 0 to s:

I = ∫₀^∞ 4πs² n(s) ds ∫₀^s 4πr² (1/r − 1/s) dr.

The inner integral is

∫₀^s 4π (r − r²/s) dr = 4π (s²/2 − s²/3) = (2π/3) s².

What remains is the second moment:

I = (2π/3) ∫₀^∞ 4πs⁴ n(s) ds = (2π/3) Q.  (2)

The hydrogen atom provides a check by hand. Its density is n = e^(−2r)/π, and (1) gives φ = (1 + 1/r) e^(−2r). Then

I = 4π ∫₀^∞ (r² + r) e^(−2r) dr = 4π (1/4 + 1/4) = 2π.

The second moment is Q = 4 ∫₀^∞ r⁴ e^(−2r) dr = 4 · 24/32 = 3, and (2π/3) · 3 = 2π as well.

Equation (2) shows why the outer electrons matter so much. An electron at radius s contributes in proportion to s², although the potential is highest near the nucleus. Moving an electron outward leaves the nuclear charge unscreened in a larger volume.

The finiteness of Q is a real condition. If n falls as r^(−p), neutrality with finite Z needs p > 3, but Q needs p > 5. For 3 < p ≤ 5 the atom is neutral and yet I diverges, so a crystal of such atoms has no finite mean potential relative to vacuum.

### (c) The integral over a plane

**Question.** An interface calculation averages the potential over planes parallel to the interface. Find the integral P(z) of one atom's potential over a plane at distance |z| from the nucleus, first through φ and then through n. What is the integral of P over z?

**Solution.** Let R be the distance within the plane from the foot of the perpendicular through the nucleus. Then r² = z² + R², and at fixed z this gives R dR = r dr. Hence

P(z) = ∫₀^∞ φ(r) 2πR dR = 2π ∫_{|z|}^∞ φ(r) r dr.  (3)

To introduce the density, multiply (1) by r, which turns s²(1/r − 1/s) into s(s − r):

r φ(r) = 4π ∫_r^∞ n(s) s (s − r) ds.

Insert this in (3) and exchange the order. For fixed s the variable r runs from |z| to s, and the integral of (s − r) over that range is (s − |z|)²/2. Therefore

P(z) = 4π² ∫_{|z|}^∞ n(s) s (s − |z|)² ds.  (4)

Integrating P over all z integrates φ over all space, so (2) requires

∫ P(z) dz = (2π/3) Q.  (5)

Equation (4) confirms it. The two signs of z give a factor 2, and the integral of (s − z)² from z = 0 to s is s³/3. The result is (8π²/3) ∫ n(s) s⁴ ds, which equals (2π/3) ∫ 4πs⁴ n(s) ds.

The profile has a cusp at the nucleus. Differentiating (4) for z > 0 and letting z go to zero gives the slope −8π² ∫ n(s) s² ds = −2πZ. On the other side the slope is +2πZ. The jump of −4πZ is what Poisson's equation demands of a nuclear charge Z spread over a plane and then integrated over that plane.

Because the atom is spherical, P(z) is the same function for every direction of the plane normal. This is where sphericity removes the orientation from the problem. Part (i) drops that assumption.

### (d) Lattice planes and the cell volume

**Question.** Choose any family of lattice planes. Let A be the area of the primitive cell within one plane and d the smallest positive height of a lattice vector along the normal. Show that Ad equals the cell volume Ω, whatever the family.

**Solution.** Let **u** and **v** be primitive vectors of the two-dimensional lattice within the plane, so that A = |**u** × **v**|. Consider the heights of all lattice vectors along the unit normal.

A smallest positive height exists. If there were lattice vectors with arbitrarily small positive heights, one could add integer multiples of **u** and **v** to bring each of them above a single in-plane cell. A bounded region would then hold infinitely many lattice points, which a lattice does not allow.

Let **w** be a lattice vector whose height is this minimum d. Every other height is an integer multiple of d, because otherwise subtracting a suitable multiple of **w** would leave a positive height smaller than d. Thus any lattice vector, after subtraction of some m**w**, lies in the plane and is an integer combination of **u** and **v**. The three vectors form a primitive basis of the lattice, and the volume of their cell is

Ω = |**w** · (**u** × **v**)| = Ad.  (6)

Densely populated planes have small A and are widely spaced, while sparse planes lie close together. The argument also holds for a lattice that contains only some of the translations of the crystal, such as the cubic lattice of a conventional cell. In that case Ω is the volume of the conventional cell, and all atoms in it must be counted.

### (e) The mean over one period

**Question.** Average the potential of the infinite crystal over a plane, and then over one period d along the normal. What does the result depend on?

**Solution.** Let a label the atoms of one cell, with heights z_a along the normal. Lattice translations place copies of atom a at the heights z_a + md, with m any integer, and there is one copy per area A at each of these heights. The average over a plane is the integral per unit area, so

φ_pl(z) = (1/A) Σ_a Σ_m P_a(z − z_a − md).  (7)

All terms are nonnegative, so the sum may be taken in any order. Averaging over a period that starts at z₀ gives

φ̄ = (1/(Ad)) Σ_a Σ_m ∫_{z₀}^{z₀+d} P_a(z − z_a − md) dz.

In the term m put ζ = z − z_a − md. The range of ζ is then an interval of length d, and intervals with successive m adjoin each other. Together they cover the whole line once, so the sum over m assembles the complete integral (5):

φ̄ = (1/(Ad)) Σ_a ∫ P_a(ζ) dζ.

With (5) and (6) this becomes

φ̄ = (2π/(3Ω)) Σ_a Q_a.  (8)

The heights z_a have disappeared, and so have the separate values of A and d. The mean depends on the cell volume and on the second moments of the atoms in the cell. It does not depend on the orientation of the planes or on where the atoms sit within the cell. The profile (7) before averaging over z does depend on both.

The mean energy of an electron in this potential is −φ̄. At fixed atomic densities, compressing the crystal raises φ̄ and lowers that energy, because the same atomic integrals are shared by a smaller volume. In the opposite limit of large Ω the mean tends to zero as 1/Ω.

### (f) Titanium nitride and titanium dioxide

**Question.** Evaluate (8) for the gate metal TiN and the oxide TiO₂ in the rutile structure.

**Solution.** The atoms are treated by nonrelativistic, spin-restricted Hartree–Fock theory with spherically averaged open shells, in the def2-QZVP basis. This level leaves out electron correlation, relativistic effects and the spin polarization of the free atoms. An open shell is averaged by giving its orbitals equal fractional occupations in the closed-shell energy expression. An electron in such a shell partly repels itself, which makes the shell too diffuse and the second moments too large. The values below are therefore input for the model and not accurate moments of free atoms. For Ti the configuration is 3d²4s². The second moments are

Q(Ti) = 52.66 bohr², Q(O) = 12.21 bohr², Q(N) = 14.27 bohr².

For Ti, direct integration of the potential over space gives 110.292 hartree bohr³, in agreement with (2π/3)Q. The other two atoms agree equally well.

TiN has the rock-salt structure, with the rough lattice length a = 8.0 bohr. The conventional cell holds four Ti and four N atoms in 512 bohr³:

Σ Q = 4 (52.66 + 14.27) = 267.7 bohr²,

φ̄(TiN) = 2.0944 × 267.7/512 = 1.095 hartree.

Rutile is given the rough lengths a = 8.7 bohr and c = 5.6 bohr, so that Ω = 423.9 bohr³ for two formula units:

Σ Q = 2 × 52.66 + 4 × 12.21 = 154.2 bohr²,

φ̄(TiO₂) = 2.0944 × 154.2/423.9 = 0.762 hartree.

In electronvolts the mean potentials correspond to 29.8 eV and 20.7 eV. Titanium supplies most of the second moment in both solids, and TiN holds more titanium per volume: four atoms in 512 bohr³ against two in 424 bohr³.

The basis is not converged for these diffuse open shells. Adding diffuse functions to def2-QZVP raises Q by about 3.6 percent for Ti, 2.1 percent for N and 0.7 percent for O, which moves the two means to about 1.13 and 0.78 hartree. The lattice lengths also limit what these values can mean for the real solids. A change of 0.05 bohr in the length of TiN, half a unit of its last digit, changes the volume by about 1.9 percent and hence φ̄ by about 0.02 hartree. More decimals are quoted below solely to compare two evaluations of the same model.

## Second half: surfaces, junctions and the limits of the result

The symbols carried over are these. An atom a has the electron second moment Q_a, and P_a(z) is its nonnegative potential integrated over a plane at distance |z| from the nucleus. A family of lattice planes has in-plane cell area A and period d, with Ad = Ω, the cell volume. The first half found

P(z) = 4π² ∫_{|z|}^∞ n(s) s (s − |z|)² ds,  (4)

∫ P(z) dz = (2π/3) Q,  (5)

φ̄ = (2π/(3Ω)) Σ_a Q_a,  (8)

where φ̄ is the period average in an infinite crystal of neutral spherical atoms. For the model crystals, φ̄ is 1.095 hartree in TiN and 0.762 hartree in rutile TiO₂.

### (g) A slab in vacuum

**Question.** A slab contains the atoms with heights between −L and L. By how much can the average over the central period differ from (8)?

**Solution.** The slab lacks the atoms with |z| > L, and their contributions would have been nonnegative. The slab average is therefore never above φ̄, and the deficit is what the missing atoms would have added.

Take the window from −d/2 to d/2. Seen from a missing atom, every point of the window is at a distance of at least D = L − d/2. As in part (e), the windows seen from successive copies of the same atom do not overlap. The missing copies of atom a together contribute at most the tail of its profile:

0 ≤ φ̄ − φ̄_slab ≤ (1/Ω) Σ_a T_a(D), where T_a(D) = ∫_{|z|>D} P_a(z) dz.  (9)

The tail follows from (4). The two sides give a factor 2, and the integral of (s − z)² from z = D to s is (s − D)³/3, so

T(D) = (8π²/3) ∫_D^∞ n(s) s (s − D)³ ds ≤ (8π²/3) ∫_D^∞ n(s) s⁴ ds.

The last expression is 2π/3 times the part of Q that lies outside the radius D. It vanishes as D grows, because Q is finite. The surface therefore affects the interior only through the outermost tails of the atoms.

Outside the slab the planar potential falls to zero on both sides, so φ̄ is measured from vacuum. The rise from vacuum to the interior mean is the same for all faces of a crystal. If the Fermi level is fixed relative to the interior mean by the bulk alone, this model gives the same work function for every face. A difference between faces needs a change of charge that the superposition leaves out.

The table lists averages obtained by enumerating the atoms of slabs with L = 35 bohr and summing their potentials. The ripple is the difference between the highest and lowest planar average, taken over 4000 equally spaced heights within one period. These heights miss the cusps at the nuclei by up to 0.001 bohr, which makes the computed ripple too small by up to 0.006 hartree. The table therefore gives it to one decimal, although the program prints three. Energies are in hartree.

| Slab | d (bohr) | Mean | Ripple |
|---|---|---|---|
| TiN (001) | 8.000 | 1.09509 | 2.5 |
| TiN (110) | 5.657 | 1.09509 | 1.6 |
| TiN (111) | 4.619 | 1.09509 | 1.9 |
| TiO₂ (001) | 5.600 | 0.76168 | 1.2 |
| TiO₂ (110) | 6.152 | 0.76168 | 2.4 |
| TiO₂ (101) | 4.709 | 0.76168 | 1.2 |

The ripple varies strongly with orientation and the mean does not. The (111) planes of TiN contain either Ti or N alone. With ions in place of atoms these planes would be charged, but here each plane is neutral and no field builds up across the slab.

The oxygen positions in rutile are set by one internal parameter u, for which the table uses the rough value 0.30. Changing it to 0.25 at fixed cell lengths moves the oxygen atoms, and the (110) slab average remains 0.76168 hartree.

For neutral spherical atoms superposed unchanged, the mean potential deep inside a crystal, measured from vacuum, depends only on the cell volume and the atoms' second moments, whatever the face. It remains to join two crystals, to drop the assumption of sphericity, to examine strain and the choice of atomic density, and to relate the potential step to a band offset.
